# Spurious heating by upwinding in momentum: dropping the parabolic band

First-order upwinding of the force term in a Boltzmann solver gives carriers energy that the field has not supplied when the mean band curvature along the force is positive. For a parabolic band of mass $m$, a grid spacing $\Delta k$ and continuous time, the spurious power per carrier is

$$P_0=\frac{\hbar\,|qF|\,\Delta k}{2m},$$

where $q$ is the carrier charge and $F$ the field. We locate the step that uses the parabolic band, derive the first correction for a nonparabolic band, and evaluate it for a model of GaN electrons at 100 kV/cm.

## The energy balance of the scheme

Take a spatially uniform carrier gas in a constant field. Point the $z$ axis along the force, so that $k_z$ grows at the rate $a=|qF|/\hbar$. Time and the transverse wave vector stay continuous, while $k_z$ is restricted to the nodes $j\,\Delta k$. The upwind equation for the distribution $f_j$ is

$$\frac{\partial f_j}{\partial t}=-a\,\frac{f_j-f_{j-1}}{\Delta k}+C_j , \tag{1}$$

with $C_j$ the collision term. We take $f$ to be nonnegative, normalised to one carrier, and decaying fast enough that its moments exist and boundary terms vanish. Brackets $\langle\cdot\rangle$ denote averages over $f$, and primes denote derivatives with respect to $k_z$.

For a smooth distribution, the difference quotient in (1) equals $f'-\tfrac12\Delta k\,f''+O(\Delta k^2)$. The scheme therefore adds a diffusion term $Df''$ to the right-hand side, with

$$D=\frac{a\,\Delta k}{2}=\frac{|qF|\,\Delta k}{2\hbar}.$$

To find what this does to any quantity $\phi(\mathbf k)$, multiply (1) by $\phi$, sum over the nodes, integrate over the transverse wave vector, and shift the index in the term containing $f_{j-1}$:

$$\left.\frac{d\langle\phi\rangle}{dt}\right|_{\text{force}}=a\left\langle\frac{\phi(\mathbf k+\Delta k\,\hat{\mathbf z})-\phi(\mathbf k)}{\Delta k}\right\rangle . \tag{2}$$

Now let $\phi$ be the band energy $E$. With the group velocity $v_z=E'/\hbar$ evaluated at the nodes, the power delivered by the field is $P_F=|qF|\langle v_z\rangle=a\langle E'\rangle$. We define the spurious power as the excess of (2) over $P_F$:

$$P=a\left\langle\frac{E(\mathbf k+\Delta k\,\hat{\mathbf z})-E(\mathbf k)}{\Delta k}-E'(\mathbf k)\right\rangle . \tag{3}$$

Taylor's theorem with the integral remainder turns this into

$$P=D\,\overline{E''},\qquad \overline{\phi}\equiv 2\int_0^1(1-s)\,\big\langle\phi(\mathbf k+s\,\Delta k\,\hat{\mathbf z})\big\rangle\,ds . \tag{4}$$

The weight $2(1-s)$ is nonnegative and integrates to one. The overbar is thus an average over the carriers and over the grid cell ahead of each of them.

## Where the parabolic band enters

Equation (4) holds for any band with a continuous second derivative: the spurious power is the numerical diffusion coefficient times the mean band curvature along the force.

The parabolic assumption enters when we set $E''=\hbar^2/m$. The curvature is then the same for every carrier, the average drops out, and $P=D\hbar^2/m=P_0$. This is why $P_0$ contains neither the temperature nor the scattering rates. Once the curvature varies with $\mathbf k$, the heating depends on where the carriers are.

## The first correction

Replace the parabola by the isotropic Kane band with nonparabolicity $\alpha\ge0$:

$$E(1+\alpha E)=\gamma,\qquad \gamma=\gamma_\perp+\gamma_z=\frac{\hbar^2k_\perp^2}{2m}+\frac{\hbar^2k_z^2}{2m}. \tag{5}$$

Here $m$ is the band-edge mass. With $X=4\alpha\gamma_\perp$ and $Y=4\alpha\gamma_z$, the conduction branch is $E=(\sqrt{1+X+Y}-1)/(2\alpha)$. Differentiating twice gives

$$E'=\frac{\hbar^2k_z}{m\sqrt{1+X+Y}},\qquad g\equiv\frac{mE''}{\hbar^2}=\frac{1+X}{(1+X+Y)^{3/2}}, \tag{6}$$

and (4) becomes $P/P_0=\overline g$.

To first order in $\alpha$,

$$g=1-\tfrac12X-\tfrac32Y=1-\alpha\,(2\gamma_\perp+6\gamma_z).$$

Energy of motion along the force lowers the curvature three times as strongly as transverse energy does.

The cell average leaves $\gamma_\perp$ unchanged and replaces $k_z$ by $k_z+s\,\Delta k$ in $\gamma_z$. Under the weight $2(1-s)$, the mean of $s$ is $1/3$ and the mean of $s^2$ is $1/6$. Hence

$$P=P_0\left[1-\delta+O(\alpha^2)\right],$$

$$\delta=\alpha\left[2\langle\gamma_\perp\rangle+6\langle\gamma_z\rangle+\frac{\hbar^2\Delta k}{2m}\big(4\langle k_z\rangle+\Delta k\big)\right]. \tag{7}$$

No expansion in $\Delta k$ was made in (7). It needs the first and second moments of $\mathbf k$, which can be summed from the solver's own distribution.

## A bound beyond first order

The same $\delta$ bounds the full result. Factor the curvature as

$$g=(1+X)^{-1/2}\left(1+\frac{Y}{1+X}\right)^{-3/2}.$$

Neither factor exceeds one, so $g\le1$. The inequalities $1+u\le e^u$ and $Y/(1+X)\le Y$ give $g\ge\exp(-X/2-3Y/2)$. The overbar average of $X/2+3Y/2$ is $\delta$, so Jensen's inequality for the convex exponential yields

$$1-\delta\;\le\;e^{-\delta}\;\le\;\frac{P}{P_0}\;\le\;1 . \tag{8}$$

For any distribution meeting our premises and any spacing, the Kane band is therefore still heated, at a rate no greater than $P_0$. The first-order reduction $\delta$ is an upper bound on the full reduction.

## Size for GaN electrons at 100 kV/cm

We model the conduction band as a single Kane valley with an assumed mass of 0.2 free-electron masses. We also assume $\alpha=1/E_g$, which makes (5) the two-band dispersion $(E+E_g/2)^2=E_g^2/4+E_g\gamma$. The compiled GaN gap of 3.44 eV (Wing 2021) gives $\alpha$ = 0.291 eV⁻¹. The lattice temperature is $T$ = 300 K and the grid spacing is $\Delta k$ = 0.1 nm⁻¹.

For the collisions we assume two constant relaxation times:

- The drift $\langle k_z\rangle$ and the anisotropy $\langle\gamma_z-\gamma/3\rangle$ relax to zero with an assumed time $\tau_p$ = 20 fs.
- The moment $\langle\gamma\rangle$ relaxes to $\tfrac32k_BT$ with an assumed time $\tau_E$ = 100 fs.

The numbers below belong to this model.

By (2), the force term raises $\langle k_z\rangle$ at the rate $a$. It raises both $\langle\gamma\rangle$ and $\langle\gamma_z\rangle$ at the rate

$$W=\frac{|qF|\,\hbar\langle k_z\rangle}{m}+P_0 ,$$

so it feeds the anisotropy at the rate $2W/3$. Balancing each source against its relaxation gives the steady state

$$\langle k_z\rangle=a\tau_p,\qquad \langle\gamma\rangle=\tfrac32k_BT+W\tau_E,\qquad \langle\gamma_z\rangle=\tfrac13\langle\gamma\rangle+\tfrac23W\tau_p . \tag{9}$$

Neither the force term nor this collision model contains $\alpha$, so (9) serves for both bands.

The inputs give $D$ = 0.760 nm⁻² ps⁻¹ and $P_0$ = 0.289 eV/ps. The moments are $\langle k_z\rangle$ = 0.304 nm⁻¹, $\langle\gamma_\perp\rangle$ = 135 meV and $\langle\gamma_z\rangle$ = 109 meV. Equation (7) then gives $\delta$ = 0.275.

Going beyond first order requires the shape of the distribution. Assume a Gaussian in $\mathbf k$, symmetric about the $z$ axis and having the moments (9). Integrating (3) over it, with $k_z$ continuous and the full Kane energy, gives the last row of the table.

| Estimate | $P/P_0$ | $P$ (eV/ps) |
|---|---|---|
| Parabolic band, the upper bound in (8) | 1 | 0.289 |
| First correction, $1-\delta$ | 0.725 | 0.210 |
| Lower bound, $e^{-\delta}$ | 0.760 | 0.220 |
| Full Kane band, Gaussian distribution | 0.817 | 0.236 |

The first correction lowers the heating by 28%. By (8), no distribution with these moments has a reduction larger than 24%, and the Gaussian has 18%.

## Consequences for choosing the grid

Refining the grid reduces $P_0$ but leaves a finite relative correction. Inserting (9) into (7) and letting $\Delta k\to0$ gives

$$\delta\to\alpha\left[5k_BT+\frac{(qF)^2\tau_p}{3m}\,(10\tau_E+8\tau_p)\right],$$

which is 0.235 here. The lattice temperature contributes 0.0376 of this, and the larger part comes from heating by the field.

To judge a grid, compare $P$ with the field power $P_F$. For the parabolic band,

$$\frac{P_0}{P_F}=\frac{\Delta k}{2\langle k_z\rangle},$$

or 16.5% in this model.

For the Gaussian, the Kane band lowers $P_F$ as well. With this distribution, $\langle E'\rangle$ vanishes at zero drift, and its derivative with respect to a rigid shift along $k_z$ is $\langle E''\rangle$. Thus $P_F$ equals $a\langle k_z\rangle$ times the curvature averaged over all shifts from zero to $\langle k_z\rangle$, and both powers carry a mean curvature as a factor.

Averaging $E'$ from (6) over the Gaussian puts $P_F$ at 0.830 of its parabolic value, against 0.817 for $P$. The two factors nearly cancel. In this model, nonparabolicity lowers the spurious power by 18%, while its ratio to the field power moves from 16.5% to 16.2%.